# Why the monopole image correction cancels in charged-defect migration barriers: test program

```python
"""Image error of a charged-defect migration barrier in a cubic supercell.

Result under test (Hartree atomic units):
  E_per - E_iso = -alpha q^2/(2 eps L) + 2 pi S/(3 eps L^3) + O(L^-5)
  S = q Q - p.p,  Q = integral rho r^2,  p = integral rho r
Equal localised charges q at minimum and saddle cancel the alpha term, so the
barrier keeps only differences of S and of short-range screening.
Symbols: L cell edge, eps dielectric constant, alpha Madelung constant.
The program works in eV, nm and elementary charges.
A state is an array of Gaussian charges, rows (charge, x, y, z, width).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOLTZMANN_EV = const.k / const.e


def madelung(eta):
    """Ewald sum for a unit simple cubic lattice in a neutralising background."""
    n = np.arange(-9, 10)
    n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n**2).ravel()
    n2 = n2[n2 > 0].astype(float)
    r, k2 = np.sqrt(n2), 4 * np.pi**2 * n2
    potential = np.sum(erfc(eta * r) / r)
    potential += 4 * np.pi * np.sum(np.exp(-k2 / (4 * eta**2)) / k2)
    potential -= 2 * eta / np.sqrt(np.pi) + np.pi / eta**2
    return -potential


def periodic_energy(state, L, inverse_eps):
    """Energy per cell from the explicit reciprocal-space sum without k = 0."""
    n_max = int(np.ceil(6 * L / (2 * np.pi * state[:, 4].min())))
    k = 2 * np.pi * np.arange(-n_max, n_max + 1) / L
    rho = 0
    for charge, x, y, z, width in state:
        fx, fy, fz = [np.exp(-0.5 * (k * width)**2 - 1j * k * c)
                      for c in (x, y, z)]
        rho = rho + charge * fx[:, None, None] * fy[None, :, None] * fz
    k2 = k[:, None, None]**2 + k[None, :, None]**2 + k**2
    k2[n_max, n_max, n_max] = 1.0
    term = (rho.real**2 + rho.imag**2) / k2 * inverse_eps(np.sqrt(k2))
    term[n_max, n_max, n_max] = 0.0
    return COULOMB * 2 * np.pi / L**3 * term.sum()


def isolated_energy(state, inverse_eps):
    """Energy of the same charges without images, by radial k quadrature."""
    step = 0.05
    k = np.arange(0, 7 / state[:, 4].min(), step)
    weight = np.full(k.size, step)
    weight[0] = step / 2
    screening = inverse_eps(k)
    total = 0.0
    for a in state:
        for b in state:
            distance = np.linalg.norm(a[1:4] - b[1:4])
            damping = np.exp(-0.5 * k**2 * (a[4]**2 + b[4]**2))
            kernel = screening * damping * np.sinc(k * distance / np.pi)
            total += a[0] * b[0] * np.sum(weight * kernel)
    return COULOMB * total / np.pi


def image_error(state, L, inverse_eps):
    return periodic_energy(state, L, inverse_eps) - isolated_energy(
        state, inverse_eps)


def dipole(state):
    return state[:, 0] @ state[:, 1:4]


def spread(state):
    """S = qQ - p.p for Gaussian charges."""
    r2 = np.sum(state[:, 1:4]**2, axis=1) + 3 * state[:, 4]**2
    p = dipole(state)
    return state[:, 0].sum() * (state[:, 0] @ r2) - p @ p


def constant_screening(eps):
    return lambda k: 1 / eps + 0 * k


def short_range_screening(eps, kappa):
    """Tends to 1/eps at small k and to 1 at large k."""
    return lambda k: 1 / eps + (1 - 1 / eps) * k**2 / (k**2 + kappa**2)


# Rough magnesium oxide values and model inputs
a0, eps0, eps_inf, q = 0.421, 10.0, 3.0, 2.0
width = 0.05
hop = np.array([a0 / 2, a0 / 2, 0.0])
hop_length = np.linalg.norm(hop)
minimum = np.array([[q, 0, 0, 0, width]])
saddle = np.array([[q, 0, 0, 0, width],
                   [-q, *(hop / 2), width],
                   [q, *hop, width]])
static = constant_screening(eps0)
vacuum = constant_screening(1.0)
alpha = madelung(2.0)
assert abs(alpha - madelung(2.6)) < 1e-10


def monopole(charge, L, eps):
    return COULOMB * alpha * charge**2 / (2 * eps * L)


def spread_term(S, L, eps):
    return COULOMB * 2 * np.pi * S / (3 * eps * L**3)


def barrier_error(L):
    return image_error(saddle, L, static) - image_error(minimum, L, static)


# Single-state formula for a lopsided charge set with a dipole
lopsided = np.array([[1.5, 0, 0, 0, 0.05],
                     [0.7, 0.10, 0, 0.05, 0.06],
                     [0.4, -0.05, 0.12, 0, 0.08]])
L_big = 8 * a0
moment_part = image_error(lopsided, L_big, static) + monopole(
    lopsided[:, 0].sum(), L_big, eps0)
moment_formula = spread_term(spread(lopsided), L_big, eps0)
assert abs(moment_part / moment_formula - 1) < 3e-3

# Barrier: no monopole left, second-moment law, remainder of order L^-5
delta_S = spread(saddle) - spread(minimum)
cells = [2, 3, 4, 8]
direct = {m: barrier_error(m * a0) for m in cells}
formula = {m: spread_term(delta_S, m * a0, eps0) for m in cells}
assert abs(direct[8] / formula[8] - 1) < 0.01
assert abs(direct[2] / formula[2] - 1) < 0.15   # small cell: higher multipoles
remainder_power = np.log2(abs((direct[4] - formula[4])
                              / (direct[8] - formula[8])))
assert abs(remainder_power - 5) < 0.15

# Short-range screening: common part cancels, a difference survives as 1/L^3
kappa_min, kappa_saddle = 20.0, 18.0
L_mid = 4 * a0
screen_min = short_range_screening(eps0, kappa_min)
screen_saddle = short_range_screening(eps0, kappa_saddle)
error_min = image_error(minimum, L_mid, screen_min)
same = image_error(saddle, L_mid, screen_min) - error_min
different = image_error(saddle, L_mid, screen_saddle) - error_min
delta_a = (1 - 1 / eps0) * (kappa_saddle**-2 - kappa_min**-2)


def screening_term(L):
    return -COULOMB * 2 * np.pi * q**2 * delta_a / L**3


one_state_shift = error_min - image_error(minimum, L_mid, static)
a_min = (1 - 1 / eps0) / kappa_min**2
assert abs(one_state_shift
           + COULOMB * 2 * np.pi * q**2 * a_min / L_mid**3) < 1e-6
assert abs(same - direct[4]) < 1e-6
assert abs(different - direct[4] - screening_term(L_mid)) < 1e-6

# Frozen host: explicit lattice polarisation charge with a restoring energy
stiffness = 1 / (eps0 - eps_inf)


def scaled(state, factor):
    result = state.copy()
    result[:, 0] *= factor
    return result


def host_energy(state, lattice, energy):
    return (energy(np.vstack([state, lattice])) / eps_inf
            + stiffness * energy(lattice))


def isolated_vacuum(state):
    return isolated_energy(state, vacuum)


response = minimize_scalar(lambda x: host_energy(
    minimum, scaled(minimum, -x), isolated_vacuum)).x
frozen_lattice = scaled(minimum, -response)
relaxed_energy = host_energy(minimum, frozen_lattice, isolated_vacuum)
assert abs(relaxed_energy - isolated_energy(minimum, static)) < 1e-8


def frozen_barrier(energy):
    return (host_energy(saddle, frozen_lattice, energy)
            - host_energy(minimum, frozen_lattice, energy))


def frozen_extra(m):
    """Added image error when host ions stay as they were at the minimum."""
    periodic = frozen_barrier(lambda s: periodic_energy(s, m * a0, vacuum))
    return periodic - frozen_barrier(isolated_vacuum) - direct[m]


delta_p = np.linalg.norm(dipole(saddle) - dipole(minimum))


def frozen_formula(L):
    return -COULOMB * 2 * np.pi / (3 * L**3) * delta_p**2 * (
        1 / eps_inf - 1 / eps0)


frozen_big, frozen_small = frozen_extra(8), frozen_extra(2)
assert abs(frozen_big / frozen_formula(L_big) - 1) < 0.01

# Delocalised case: one of the two charges spreads over the whole cell
L = 2 * a0
local_one = np.array([[1.0, 0, 0, 0, width]])
mixed = np.vstack([local_one, [[1.0, 0, 0, 0, L]]])
delocalised_error = (periodic_energy(mixed, L, static)
                     - isolated_energy(local_one, static)
                     - image_error(minimum, L, static))
surviving_monopole = monopole(q, L, eps0) - monopole(1.0, L, eps0)
small_width_part = spread_term(spread(local_one) - spread(minimum), L, eps0)
assert abs(delocalised_error - surviving_monopole - small_width_part) < 1e-6

# Elastic barrier shift of a fixed cell against one free to change volume (not
# the error against an isolated defect), and thermal energy for rate factors
bulk_modulus_gpa = 160.0
volume_min, volume_saddle = 0.004, 0.006
bulk_modulus = bulk_modulus_gpa * 1e9 * 1e-27 / const.e   # eV/nm^3
elastic = bulk_modulus * (volume_saddle**2 - volume_min**2) / (2 * L**3)
temperature = 1500.0
thermal = BOLTZMANN_EV * temperature

print("INPUTS (rough MgO values and model choices)")
print(f"lattice constant a0 = {a0:.3f} nm")
print(f"static dielectric constant = {eps0:.1f}")
print(f"electronic dielectric constant = {eps_inf:.1f}")
print(f"defect charge = {q:+.0f} e")
print(f"Gaussian width of each charge = {width:.3f} nm")
print(f"hop length = {hop_length:.4f} nm")
print(f"Coulomb constant e^2/(4 pi eps_vac) = {COULOMB:.5f} eV nm")
print(f"Madelung constant alpha = {alpha:.6f}")
print(f"S(saddle) - S(minimum) = {delta_S:.5f} e^2 nm^2")
print("BARRIER IMAGE ERROR, periodic minus isolated")
for m in cells:
    print(f"L = {m} a0 = {m * a0:.3f} nm:")
    print(f"  monopole size in each state = {monopole(q, m*a0, eps0):.4f} eV")
    print(f"  barrier error, direct = {direct[m]:.6f} eV")
    print(f"  barrier error, formula = {formula[m]:.6f} eV")
print(f"direct error at 2 a0 = {1000 * direct[2] / HARTREE_EV:.3f} mHa")
print(f"direct/formula - 1 at 2 a0 = {100*(direct[2]/formula[2]-1):.1f} %")
print(f"power of 1/L in remainder, 4 to 8 a0 = {remainder_power:.3f}")
print(f"lopsided test, direct/formula = {moment_part/moment_formula:.5f}")
print("SCREENING DIFFERENCES")
print(f"screening length, minimum = {1 / kappa_min:.4f} nm")
print(f"screening length, saddle = {1 / kappa_saddle:.4f} nm")
print(f"coefficient difference delta a = {delta_a:.3e} nm^2")
print(f"local-screening term at 2 a0 = {screening_term(L):.4f} eV")
print(f"local-screening term at 4 a0 = {screening_term(L_mid):.5f} eV")
print(f"frozen-lattice response fraction = {response:.4f}")
print(f"dipole change = {delta_p:.4f} e nm")
print(f"frozen-ion extra at 2 a0, direct = {frozen_small:.4f} eV")
print(f"frozen-ion extra at 2 a0, formula = {frozen_formula(L):.4f} eV")
wrong_frozen = monopole(q, L, eps_inf) - monopole(q, L, eps0)
print(f"wrong eps_inf/eps0 monopole change, 2 a0 = {wrong_frozen:.4f} eV")
print("LIMITS AND SIZES at 2 a0")
print(f"monopole left if one charge delocalises = {surviving_monopole:.4f} eV")
print(f"assumed bulk modulus = {bulk_modulus_gpa:.0f} GPa")
print(f"assumed relaxation volume, minimum = {volume_min:.3f} nm^3")
print(f"assumed relaxation volume, saddle = {volume_saddle:.3f} nm^3")
print(f"elastic barrier shift, fixed minus free volume = {elastic:.4f} eV")
print(f"temperature = {temperature:.0f} K, kT = {thermal:.4f} eV")
print(f"rate factor, one-sided monopole = "
      f"{np.exp(monopole(q, L, eps0) / thermal):.3g}")
print(f"rate factor, surviving term = {np.exp(direct[2] / thermal):.3f}")
print("PASS")
```

Output:

```
INPUTS (rough MgO values and model choices)
lattice constant a0 = 0.421 nm
static dielectric constant = 10.0
electronic dielectric constant = 3.0
defect charge = +2 e
Gaussian width of each charge = 0.050 nm
hop length = 0.2977 nm
Coulomb constant e^2/(4 pi eps_vac) = 1.43996 eV nm
Madelung constant alpha = 2.837297
S(saddle) - S(minimum) = 0.17724 e^2 nm^2
BARRIER IMAGE ERROR, periodic minus isolated
L = 2 a0 = 0.842 nm:
  monopole size in each state = 0.9705 eV
  barrier error, direct = 0.081373 eV
  barrier error, formula = 0.089544 eV
L = 3 a0 = 1.263 nm:
  monopole size in each state = 0.6470 eV
  barrier error, direct = 0.025512 eV
  barrier error, formula = 0.026532 eV
L = 4 a0 = 1.684 nm:
  monopole size in each state = 0.4852 eV
  barrier error, direct = 0.010957 eV
  barrier error, formula = 0.011193 eV
L = 8 a0 = 3.368 nm:
  monopole size in each state = 0.2426 eV
  barrier error, direct = 0.001392 eV
  barrier error, formula = 0.001399 eV
direct error at 2 a0 = 2.990 mHa
direct/formula - 1 at 2 a0 = -9.1 %
power of 1/L in remainder, 4 to 8 a0 = 5.040
lopsided test, direct/formula = 0.99993
SCREENING DIFFERENCES
screening length, minimum = 0.0500 nm
screening length, saddle = 0.0556 nm
coefficient difference delta a = 5.278e-04 nm^2
local-screening term at 2 a0 = -0.0320 eV
local-screening term at 4 a0 = -0.00400 eV
frozen-lattice response fraction = 0.7000
dipole change = 0.2977 e nm
frozen-ion extra at 2 a0, direct = -0.1032 eV
frozen-ion extra at 2 a0, formula = -0.1045 eV
wrong eps_inf/eps0 monopole change, 2 a0 = 2.2644 eV
LIMITS AND SIZES at 2 a0
monopole left if one charge delocalises = 0.7278 eV
assumed bulk modulus = 160 GPa
assumed relaxation volume, minimum = 0.004 nm^3
assumed relaxation volume, saddle = 0.006 nm^3
elastic barrier shift, fixed minus free volume = 0.0167 eV
temperature = 1500 K, kT = 0.1293 eV
rate factor, one-sided monopole = 1.82e+03
rate factor, surviving term = 1.877
PASS
```
